# Cyclic-swap cancellation of static gradients in an exchange-only qubit

## 1. Premises and conventions

- Three electron spins 1/2 sit in dots $j=1,2,3$. Dot indices are read modulo 3.
- $\mathbf S_j=\boldsymbol\sigma_j/2$ is the dimensionless spin operator of the electron in dot $j$, and $\mathbf S=\sum_j\mathbf S_j$.
- Between pulses exchange is off. The fields are static but differ from dot to dot:
$$H=\hbar\sum_j\boldsymbol\omega_j\cdot\mathbf S_j .$$
The real vectors $\boldsymbol\omega_j$ are angular frequencies.
- Swaps are ideal and instantaneous. $P_{ij}$ exchanges the spin states of dots $i$ and $j$.
- Three equal dwell times $\tau$ form one cycle.

**Swap from exchange.** Take a pulse $\hbar J\,\mathbf S_i\cdot\mathbf S_j$ of area $\int J\,dt=\pi$. The operator $\mathbf S_i\cdot\mathbf S_j$ equals $1/4$ on triplets and $-3/4$ on the singlet. The pulse therefore gives $e^{-i\pi/4}$ on triplets and $e^{3i\pi/4}=-e^{-i\pi/4}$ on the singlet, so
$$e^{-i\pi\,\mathbf S_i\cdot\mathbf S_j}=e^{-i\pi/4}P_{ij}.$$
The prefactor is a global phase and is dropped.

## 2. The encoded qubit

Let $|d_j\rangle$ denote the state with spin $j$ down and the other two up. In the sector $S_z=+1/2$ define
$$|0,\uparrow\rangle=\frac{|d_2\rangle-|d_1\rangle}{\sqrt2},\qquad
|1,\uparrow\rangle=\frac{2|d_3\rangle-|d_2\rangle-|d_1\rangle}{\sqrt6},\qquad
|Q\rangle=\frac{|d_1\rangle+|d_2\rangle+|d_3\rangle}{\sqrt3}.$$

$S_+$ maps each $|d_j\rangle$ to $|{\uparrow\uparrow\uparrow}\rangle$. The amplitudes of $|0,\uparrow\rangle$ and $|1,\uparrow\rangle$ sum to zero, so $S_+$ annihilates both. They are top states with total spin $S=1/2$. $|Q\rangle$ is proportional to $S_-|{\uparrow\uparrow\uparrow}\rangle$ and has $S=3/2$.

Set $|\lambda,\downarrow\rangle=S_-|\lambda,\uparrow\rangle$ for $\lambda=0,1$. Then each component of $\mathbf S$ preserves $\lambda$, and its matrix in the arrow label is the same for both $\lambda$. On the $S=1/2$ space,
$$\mathbf S=\mathbb 1_\lambda\otimes\mathbf s,\qquad \mathbf s=\text{spin-1/2 operator on the arrow (gauge) label}.$$

The qubit is $\lambda$. Leakage is population in $S=3/2$. A collective rotation $e^{-i\boldsymbol\Phi\cdot\mathbf S}$ has two properties:

1. It commutes with $\mathbf S^2$, so it causes no leakage.
2. It acts as $\mathbb 1_\lambda\otimes e^{-i\boldsymbol\Phi\cdot\mathbf s}$, so the qubit state, traced over the gauge label, is unchanged.

The task is thus to turn the evolution into a collective rotation.

## 3. What the gradient does without swaps

Take longitudinal fields, $\boldsymbol\omega_j=\omega_j\hat{\mathbf z}$. Let $\Omega=\omega_1+\omega_2+\omega_3$. Flipping spin $j$ down lowers the energy from $\hbar\Omega/2$ by $\hbar\omega_j$:
$$\frac{H}{\hbar}|d_j\rangle=\left(\frac{\Omega}{2}-\omega_j\right)|d_j\rangle .$$

With $\Delta=\omega_1-\omega_2$ and $\Gamma=\omega_3-(\omega_1+\omega_2)/2$, the matrix in the basis $|0,\uparrow\rangle,|1,\uparrow\rangle,|Q\rangle$ is
$$\frac H\hbar=\frac{\Omega}{6}+\begin{pmatrix}
\Gamma/3&-\Delta/(2\sqrt3)&\Delta/\sqrt6\\
-\Delta/(2\sqrt3)&-\Gamma/3&-\sqrt2\,\Gamma/3\\
\Delta/\sqrt6&-\sqrt2\,\Gamma/3&0\end{pmatrix}.$$

The upper left block rotates the qubit. The last column couples it to $S=3/2$.

Start in $|0,\uparrow\rangle$ and wait a time $T$. Up to a global phase the state is $(e^{i\omega_2T}|d_2\rangle-e^{i\omega_1T}|d_1\rangle)/\sqrt2$. Its overlaps with the three basis states give
$$p_0=\cos^2\frac{\Delta T}{2},\qquad p_1=\frac13\sin^2\frac{\Delta T}{2},\qquad p_Q=\frac23\sin^2\frac{\Delta T}{2}.$$

## 4. The cycle

Define the cyclic shift by applying $P_{23}$ first, then $P_{12}$:
$$C=P_{12}P_{23}.$$
On a product state, $|s_1s_2s_3\rangle\to|s_1s_3s_2\rangle\to|s_3s_1s_2\rangle$. The spin in dot $j$ moves to dot $j+1$. Hence
$$C\,\mathbf S_j\,C^{-1}=\mathbf S_{j+1},\qquad C^3=1.$$

Let $V=e^{-iH\tau/\hbar}$. One cycle is dwell, shift, three times over:
$$U=CV\,CV\,CV .$$

Insert $C^{-1}C$ between the factors to move all shifts to the right:
$$U=(CVC^{-1})(C^2VC^{-2})(C^3VC^{-3})\,C^3 .$$

The last factor is 1. Conjugation relabels the spins:
$$C^kVC^{-k}=\exp\Big(-i\tau\sum_j\boldsymbol\omega_j\cdot\mathbf S_{j+k}\Big)=\exp\Big(-i\tau\sum_l\boldsymbol\omega_{l-k}\cdot\mathbf S_l\Big).$$

Operators of different spins commute, so $U$ factorises. With $l-1\equiv l+2$ and $l-2\equiv l+1$,
$$U=\prod_{l=1}^3u_l,\qquad
u_l=e^{-i\tau\boldsymbol\omega_{l+2}\cdot\mathbf S_l}\;e^{-i\tau\boldsymbol\omega_{l+1}\cdot\mathbf S_l}\;e^{-i\tau\boldsymbol\omega_l\cdot\mathbf S_l}.$$

The spin that starts in dot $l$ feels the fields of dots $l$, $l+1$, $l+2$ in turn and returns home. This holds for static vector fields of any size.

## 5. Longitudinal fields: exact cancellation

For $\boldsymbol\omega_j=\omega_j\hat{\mathbf z}$ the three exponents in $u_l$ commute and add. Their sum contains each dot once, whatever $l$ is:
$$u_l=e^{-i\tau\Omega S_l^z}\quad\Longrightarrow\quad
\boxed{\,U=e^{-i\Phi S_z},\qquad \Phi=(\omega_1+\omega_2+\omega_3)\tau\,}$$

This is a collective rotation. By Section 2, encoded dephasing and leakage both vanish at the end of the cycle. No expansion in $\omega_j\tau$ was made. For $n$ cycles, $U^n=e^{-in\Phi S_z}$, so the result repeats.

**Why equal dwells.** Let the dwells be $\tau_0,\tau_1,\tau_2$. Spin $l$ collects the phase $\phi_l=\tau_0\omega_l+\tau_1\omega_{l+1}+\tau_2\omega_{l+2}$, and
$$\phi_l-\phi_{l+1}=(\tau_0-\tau_2)\omega_l+(\tau_1-\tau_0)\omega_{l+1}+(\tau_2-\tau_1)\omega_{l+2}.$$
This vanishes for arbitrary $\omega_j$ if and only if $\tau_0=\tau_1=\tau_2$.

## 6. Vector fields: first-order cancellation

Now the exponents in $u_l$ need not commute. Let $\theta=\tau\max_j|\boldsymbol\omega_j|\ll1$, with the full field in $\boldsymbol\omega_j$, and let $\boldsymbol\Omega=\sum_j\boldsymbol\omega_j$.

The Baker–Campbell–Hausdorff formula for three factors is
$$\ln(e^{A_3}e^{A_2}e^{A_1})=A_1+A_2+A_3+\tfrac12\big([A_2,A_1]+[A_3,A_1]+[A_3,A_2]\big)+\dots$$

With $[\mathbf a\cdot\mathbf S_l,\mathbf b\cdot\mathbf S_l]=i(\mathbf a\times\mathbf b)\cdot\mathbf S_l$ it gives
$$\ln u_l=-i\Big(\tau\boldsymbol\Omega+\frac{\tau^2}{2}\mathbf X_l\Big)\cdot\mathbf S_l+O(\theta^3),$$
$$\mathbf X_l=\boldsymbol\omega_{l+1}\times\boldsymbol\omega_l+\boldsymbol\omega_{l+2}\times\boldsymbol\omega_l+\boldsymbol\omega_{l+2}\times\boldsymbol\omega_{l+1}.$$

The first-order term is the same for all $l$. Therefore
$$U=e^{-i\tau\boldsymbol\Omega\cdot\mathbf S}+O(\theta^2).$$
Error amplitudes are $O(\theta^2)$ and leakage probabilities are $O(\theta^4)$.

**Second order survives in general.** Let $\mathbf G=\boldsymbol\omega_1\times\boldsymbol\omega_2+\boldsymbol\omega_2\times\boldsymbol\omega_3+\boldsymbol\omega_3\times\boldsymbol\omega_1$. Reversing the order in the first and third products of $\mathbf X_l$ gives
$$\mathbf X_l=-\mathbf G+2\,\boldsymbol\omega_{l+2}\times\boldsymbol\omega_l .$$
For $\boldsymbol\omega_3=0$ this yields $\mathbf X_1=-\boldsymbol\omega_1\times\boldsymbol\omega_2$ but $\mathbf X_2=+\boldsymbol\omega_1\times\boldsymbol\omega_2$. The two differ unless the fields are parallel.

## 7. A bias field that is not small

Write $\boldsymbol\omega_j=\omega_0\hat{\mathbf z}+\boldsymbol\delta_j$, with $\omega_0\neq0$ and $\varphi=\omega_0\tau$ of any size. Expand in $|\boldsymbol\delta_j|\tau$ alone.

Remove the bias precession from each spin: $u_l=e^{-3i\varphi S_l^z}\,\tilde u_l$. In this frame $S_l^+$ becomes $e^{i\omega_0t}S_l^+$. With $\delta_j^-=\delta_j^x-i\delta_j^y$, the transverse coupling in dot $j$ is $\tfrac12(\delta_j^-e^{i\omega_0t}S_l^++\text{h.c.})$.

Integrate over the three dwells. To first order,
$$\tilde u_l=1-i\Big[\tau\sum_j\delta_j^z\,S_l^z+\tfrac12\big(\kappa D_lS_l^++\text{h.c.}\big)\Big],$$
$$\kappa=\int_0^\tau e^{i\omega_0t}dt=\frac{e^{i\varphi}-1}{i\omega_0},\qquad
D_l=\delta_l^-+e^{i\varphi}\delta_{l+1}^-+e^{2i\varphi}\delta_{l+2}^- .$$

The longitudinal part is collective. The transverse part is collective if $\kappa=0$ or if all $D_l$ agree. In $D_1-D_2$ the coefficient of $\delta_2^-$ is $e^{i\varphi}-1$. Agreement for arbitrary gradients thus also needs $e^{i\varphi}=1$, which is the condition $\kappa=0$. Hence, with a finite bias, first-order cancellation of arbitrary vector gradients requires
$$\omega_0\tau=2\pi n,\qquad n=\pm1,\pm2,\dots$$
Each dwell then spans a whole number of bias Larmor periods.

For other dwells, $|\kappa|=2|\sin(\varphi/2)|/|\omega_0|$. The first-order transverse kick on a spin obeys $|\kappa D_l|\le 2\sum_j|\delta_j^-|/|\omega_0|$.

## 8. Numerical illustration: 28Si triple dot, frozen residual gradient

All parameters are assumed, so the results are those of the model. The bias Larmor frequency is $f_0=\omega_0/2\pi=$ 10 MHz and the dwell is $\tau=$ 1000 ns. The frozen offsets $\boldsymbol\delta_j/2\pi$ are:

| Dot | longitudinal (kHz) | transverse, along $x$ (kHz) |
|---|---|---|
| 1 | 40 | 10 |
| 2 | 10 | 5 |
| 3 | 20 | 30 |

The initial state is $|0,\uparrow\rangle$.

**Longitudinal offsets alone, no swaps.** After $T=3\tau$, Section 3 gives:

- $\Delta T/2=$ 0.283 rad
- return probability $p_0=$ 0.922
- logical flip $p_1=$ 0.0259
- leakage $p_Q=$ 0.0519

**Longitudinal offsets alone, cyclic swaps.** All three spins turn through the same angle, $\Phi/2\pi=$ 30.07 turns. Hence $p_0=1$ and $p_1=p_Q=0$.

**Transverse offsets included, cyclic swaps.** Here the matrices $V$ and $C$ are multiplied without expansion.

- The chosen dwell spans 10 bias periods. The leakage after one cycle is 5.09 × 10⁻¹⁰.
- With each dwell lengthened by half a bias period, to 1050 ns, $\kappa$ no longer vanishes. The leakage is 1.62 × 10⁻⁵, larger than for the commensurate dwell.

The cycle removes the longitudinal gradient for either dwell; the commensurate dwell also removes the first-order transverse part.